\section*{DFTB3 third-order energy and Hamiltonian shift from charge-dependent Hubbard parameters}

\section{One atom, one orbital}

Put $n$ electrons, $n$ continuous, into a $1s$ orbital $\propto e^{-\zeta r}$ on a nucleus of charge $Z$, and keep kinetic, nuclear and Hartree energy. Atomic units are used in the algebra. Per electron $\langle T\rangle=\zeta^2/2$ and $\langle 1/r\rangle=\zeta$. The Hartree energy is $c\,\zeta n^2$, with $c=5/16$ from the Coulomb integral of Section 3. Then
\begin{equation}
E(n,\zeta)=\tfrac12 n\zeta^2-n\zeta\,(Z-cn).
\end{equation}
At fixed $\zeta$ this is quadratic in $n$. Setting $\partial E/\partial\zeta=n\zeta-n(Z-cn)=0$ gives $\zeta=Z-cn$, so added electrons swell the orbital, and
\begin{equation}
E(n)=-\tfrac12 n(Z-cn)^2=-\tfrac12Z^2n+cZn^2-\tfrac12c^2n^3 .
\end{equation}
Define the Hubbard parameter $U=d^2E/dn^2$ and its derivative $U^d=dU/dn=d^3E/dn^3$. Here $U=2cZ-3c^2n$ and $U^d=-3c^2$: the cubic term is negative and comes wholly from the change of $\zeta$. With $\Delta q=n-n_0$, positive for extra electrons, and $\varepsilon=dE/dn$ at $n_0$, the Taylor series is
\begin{equation}
E=E_0+\varepsilon\Delta q+\tfrac12U\Delta q^2+\tfrac16U^d\Delta q^3 ,
\label{taylor}
\end{equation}
which terminates in this model. As a check, $U^d/6=-c^2/2$ is the coefficient of $n^3$ above. In terms of the net charge $Q=-\Delta q$ the last term reads $-U^dQ^3/6$, so the sign convention belongs to the statement.

Inserting $U(\Delta q)=U+U^d\Delta q$ into $\frac12U\Delta q^2$ would give $\frac12U^d\Delta q^3$, three times the true term. The curvature $U(n)$ acts locally: while the atom is charged from $0$ to $\Delta q$ it passes through every intermediate curvature, and the final value is reached at the end of the path. Integrating $E''=U+U^dx$ once gives $\varepsilon+Ux+\frac12U^dx^2$, and once more gives \eqref{taylor}.

\section{Real atoms}

For a Kohn--Sham atom the energy is stationary under changes of the orthonormal orbitals, so $dE/dn$ is the explicit derivative with respect to the valence occupation, the expectation value of the Kohn--Sham operator in that orbital. This is Janak's theorem, $dE/dn=\varepsilon(n)$, and it gives $U=d\varepsilon/dn$, $U^d=d^2\varepsilon/dn^2$.

To see what enters $U^d$, let $\zeta$ be any relaxation parameter, fixed by $E_\zeta=0$ (subscripts are partial derivatives, primes total ones). Differentiating $E_\zeta=0$ once and twice,
\begin{align}
0&=E_{n\zeta}+E_{\zeta\zeta}\zeta', \label{s1}\\
0&=E_{nn\zeta}+2E_{n\zeta\zeta}\zeta'+E_{\zeta\zeta\zeta}\zeta'^2+E_{\zeta\zeta}\zeta''. \label{s2}
\end{align}
From $E'=E_n$ follows $U=E_{nn}+E_{n\zeta}\zeta'=E_{nn}-E_{n\zeta}^2/E_{\zeta\zeta}$, which at a minimum ($E_{\zeta\zeta}>0$) does not exceed the frozen value $E_{nn}$. One more derivative gives $U^d=E_{nnn}+2E_{nn\zeta}\zeta'+E_{n\zeta\zeta}\zeta'^2+E_{n\zeta}\zeta''$. By \eqref{s1} the last term is $-\zeta'E_{\zeta\zeta}\zeta''$, and \eqref{s2} replaces $-E_{\zeta\zeta}\zeta''$:
\begin{equation}
U^d=E_{nnn}+3E_{nn\zeta}\zeta'+3E_{n\zeta\zeta}\zeta'^2+E_{\zeta\zeta\zeta}\zeta'^3 .
\end{equation}
The model of Section 1 has $E_{nnn}=0$, $E_{nn\zeta}=2c$, $E_{n\zeta\zeta}=1$, $E_{\zeta\zeta\zeta}=0$, $\zeta'=-c$, hence $-6c^2+3c^2=-3c^2$ as found. With frozen orbitals the one-electron energy is linear and the Hartree energy quadratic in $n$, so $E_{nnn}$ is the third functional derivative of $E_{xc}$ contracted three times with the valence density. It is one part of $U^d$; the rest is relaxation.

The numbers are for H ($1s$, $n_0=1$) and O ($2p$, $n_0=4$, spread evenly over three orbitals) with the PBE functional, nonrelativistic, spherical and spin-unpolarised, in even-tempered Gaussians, from seven occupations spaced by $0.05$. This reference omits spin polarisation, multiplet structure and the derivative discontinuity at integer $n$, so it is not the measured charging curve. It is the level at which $U$ and $U^d$ are defined here. All energies are in eV.
\begin{center}
\begin{tabular}{lrrrrr}
 & $\varepsilon$ & $U$ & $U^d$ & $E_{nn}$ & $E_{nnn}$\\
H & $-6.4926$ & $11.4188$ & $-5.1128$ & $13.284$ & $1.672$\\
O & $-9.0376$ & $13.4803$ & $-4.3028$ & $19.293$ & $0.088$
\end{tabular}
\end{center}
In hartree, $U^d=-0.1879$ (H) and $-0.1581$ (O). The numerical check confirms $d^3E/dn^3=d^2\varepsilon/dn^2$: the energy route gives $-5.1129$ and $-4.3028$ eV. A second basis gives $-5.110$ and $-4.305$ eV, so $U^d$ is stable to about $0.003$ eV against the change of basis; relative to the basis-set limit the tabulated $U$ is off by up to $0.0003$ eV and $U^d$ by up to $0.001$ eV. This tests convergence with the basis, not the accuracy of PBE, and the further digits are carried for the arithmetic. The frozen third derivative has the opposite sign to $U^d$ in both atoms, which means that relaxation sets the sign. The valence orbital swells as in Section 1: between $\Delta q=-0.15$ and $+0.15$ the rms radius grows from $0.962$ to $1.073$ \AA\ in H and from $0.753$ to $0.797$ \AA\ in O.

The factor $1/6$ can be tested at finite charge on O, where $U^d/6=-0.7171$ eV. At $\Delta q=-1$ the quadratic term is $13.4803/2=6.7402$ eV, the cubic form is $6.7402+0.7171=7.4573$ eV, and the form with $U^d/2$ is $6.7402+2.1514=8.8916$ eV. The table lists $E-E_0-\varepsilon\Delta q$ in eV.
\begin{center}
\begin{tabular}{rrrrr}
$\Delta q$ & PBE & quadratic & with $U^d/6$ & with $U^d/2$\\
$-1.0$ & 7.401 & 6.740 & 7.457 & 8.892\\
$-0.5$ & 1.771 & 1.685 & 1.775 & 1.954\\
$+0.5$ & 1.590 & 1.685 & 1.595 & 1.416
\end{tabular}
\end{center}
Relative to PBE the errors at $\Delta q=-1$ are $-0.66$, $+0.06$ and $+1.49$ eV. The cubic form overshoots on both sides, by $0.004$ eV at $-0.5$ and $0.006$ eV at $+0.5$, the pattern a small negative quartic term would give. The cubic form has limits. At $\Delta q=+1$ it predicts $\varepsilon=-9.04+13.48-2.15=+2.29$ eV, an unbound level. The $2p$ level of the spin-unpolarised PBE atom does cross zero near $\Delta q=+0.79$, so this reference cannot check the form there, although the real O$^-$ ion is bound. For H it fails towards the empty shell. At $\Delta q=-1$ no electron is left and $E=0$, so with $E_0=-12.488$ eV the PBE value of $E-E_0-\varepsilon\Delta q$ is $12.488-6.493=5.995$ eV. The quadratic form gives $5.709$ eV and the cubic form $6.562$ eV, the worse of the two. The curvature $U+U^d\Delta q$ changes sign only at $\Delta q=13.48/4.30=3.1$ for O and $11.42/5.11=2.2$ for H, beyond the full shell in both atoms.

\section{Two centres: $\gamma$ and its Hubbard derivative}

In a molecule $\Delta q_a=q_a-q_a^0$, with $q_a$ the Mulliken population of atom $a$. Each $\Delta q_a$ is given a spherical shape $\rho_a=\tau_a^3e^{-\tau_ar}/8\pi$ (monopoles alone), and $\gamma_{ab}$ is the Coulomb integral of two such shapes at distance $R$. The extra damping of $\gamma$ used for pairs with hydrogen is omitted. Since $\int_0^\infty re^{-\tau r}\sin kr\,dr=2\tau k/(\tau^2+k^2)^2$, the form factor is $\tilde\rho=\tau^4/(\tau^2+k^2)^2$, and $\gamma(R)$ is the inverse Fourier transform of $4\pi\tilde\rho_a\tilde\rho_b/k^2$. Let $I_m$ be the inverse transform of $4\pi/(k^2+\tau^2)^m$. The Yukawa form is $I_1=e^{-x}/R$ with $x=\tau R$, and differentiating with respect to $\tau$ gives $I_{m+1}=-(2m\tau)^{-1}\partial_\tau I_m$:
\begin{equation}
I_2=\frac{e^{-x}}{2\tau},\quad I_3=\frac{e^{-x}(1+x)}{8\tau^3},\quad I_4=\frac{e^{-x}(3+3x+x^2)}{48\tau^5}.
\end{equation}

For equal exponents put $u=k^2$, $w=u+\tau^2$. Using $1/u=1/w+\tau^2/(uw)$ four times gives $\tau^8/(uw^4)=1/u-1/w-\tau^2/w^2-\tau^4/w^3-\tau^6/w^4$. Hence $\gamma=1/R-s$ with $s=I_1+\tau^2I_2+\tau^4I_3+\tau^6I_4$, and collecting powers of $x$ ($\frac{24+6+3}{48}=\frac{11}{16}$, $\frac{6+3}{48}=\frac{3}{16}$),
\begin{equation}
s=\frac{e^{-x}p(x)}{R},\qquad p=1+\frac{11x}{16}+\frac{3x^2}{16}+\frac{x^3}{48}.
\end{equation}
As $R\to0$, $e^{-x}p\to1-5x/16$, so $\gamma\to5\tau/16$. (The orbital of Section 1 has $\tau=2\zeta$, and $\frac12n^2\cdot\frac{5}{8}\zeta$ gives $c=5/16$.) The model now demands $\gamma_{aa}=U_a$, that is $\tau_a=16U_a/5$: $2.5376$ \AA$^{-1}$ for H and $2.9957$ \AA$^{-1}$ for O. This $\tau$ is an effective size, because $U$ contains exchange--correlation and relaxation while the integral is pure Coulomb.

For unequal exponents $\alpha=\tau_a$, $\beta=\tau_b$, $D=\alpha^2-\beta^2$, the double pole at $u=-\alpha^2$ has coefficients $h$ and $h'$ of $h(u)=\alpha^4\beta^4/[u(u+\beta^2)^2]$. There $u+\beta^2=-D$, so $h=-\alpha^2\beta^4/D^2$ and $h'=h\,(1/\alpha^2+2/D)=-\beta^4(3\alpha^2-\beta^2)/D^3$. The pole contributes $hI_2+h'I_1$ to $\gamma$, the other pole the same with $\alpha\leftrightarrow\beta$, and $u=0$ gives $1/R$:
\begin{equation}
s=e^{-\alpha R}f(\alpha,\beta)+e^{-\beta R}f(\beta,\alpha),\qquad
f(\alpha,\beta)=\frac{\alpha\beta^4}{2D^2}-\frac{\beta^6-3\alpha^2\beta^4}{D^3R}.
\end{equation}
Exchange flips the sign of $D$, so $f(\beta,\alpha)=\beta\alpha^4/2D^2+(\alpha^6-3\alpha^4\beta^2)/D^3R$.

The derivative needed is $\partial\gamma_{ab}/\partial U_a=-\frac{16}{5}\partial s/\partial\alpha$. With $\partial D/\partial\alpha=2\alpha$ the four pieces are
\begin{align*}
\partial_\alpha\frac{\alpha\beta^4}{2D^2}&=\frac{\beta^4(D-4\alpha^2)}{2D^3}=-\frac{\beta^4(3\alpha^2+\beta^2)}{2D^3},\\
\partial_\alpha\frac{\beta^6-3\alpha^2\beta^4}{D^3}&=\frac{-6\alpha\beta^4D-6\alpha(\beta^6-3\alpha^2\beta^4)}{D^4}=\frac{12\alpha^3\beta^4}{D^4},\\
\partial_\alpha\frac{\beta\alpha^4}{2D^2}&=\frac{2\alpha^3\beta(D-\alpha^2)}{D^3}=-\frac{2\alpha^3\beta^3}{D^3},\\
\partial_\alpha\frac{\alpha^6-3\alpha^4\beta^2}{D^3}&=\frac{(6\alpha^5-12\alpha^3\beta^2)D-6\alpha^7+18\alpha^5\beta^2}{D^4}=\frac{12\alpha^3\beta^4}{D^4},
\end{align*}
and therefore
\begin{align}
\frac{\partial s}{\partial\alpha}={}&e^{-\alpha R}\Big[-Rf(\alpha,\beta)-\frac{\beta^4(3\alpha^2+\beta^2)}{2D^3}-\frac{12\alpha^3\beta^4}{D^4R}\Big]\nonumber\\
&+e^{-\beta R}\Big[-\frac{2\alpha^3\beta^3}{D^3}+\frac{12\alpha^3\beta^4}{D^4R}\Big].
\end{align}
For equal exponents $ds/d\tau=e^{-x}(p'-p)=-e^{-x}(\frac5{16}+\frac{5x}{16}+\frac{x^2}{8}+\frac{x^3}{48})$ moves both exponents together. Since $\gamma$ is symmetric in them, each partial derivative is half of this, and multiplying by $-\frac{16}{5}\cdot\frac12=-\frac85$,
\begin{equation}
\frac{\partial\gamma_{ab}}{\partial U_a}=e^{-x}\Big(\frac12+\frac x2+\frac{x^2}{5}+\frac{x^3}{30}\Big).
\label{eq}
\end{equation}
It vanishes exponentially at large $R$, where shape no longer matters, and tends to $\frac12$ at $R=0$. The check compares all these forms with quadrature of the Fourier integral and its finite differences, and finds $0.500000$ at $R=0$.

\section{Many atoms: the third-order energy}

Let $\phi(\lambda)=E(\lambda\Delta\mathbf q)$ along the straight path on which all charges grow in proportion. Integrating $\int_0^1(1-\lambda)\phi''d\lambda$ by parts gives $-\phi'(0)+\phi(1)-\phi(0)$. The constant and linear parts are carried in DFTB by the band term $\sum P_{\mu\nu}H^0_{\mu\nu}$ and the repulsion $E_{\rm rep}$. The rest has $\phi''=\sum_{ab}\Delta q_a\Delta q_b\,\partial_a\partial_bE$. The model assumption is to replace this second derivative by $\gamma_{ab}$, taken to depend on charge through $U_a(q_a)$ and $U_b(q_b)$ alone:
\begin{equation}
E_{\rm ch}=\int_0^1(1-\lambda)\sum_{ab}\Delta q_a\Delta q_b\,\gamma_{ab}(\lambda\Delta\mathbf q)\,d\lambda .
\label{path}
\end{equation}
Expand $\gamma_{ab}(\lambda\Delta\mathbf q)=\gamma_{ab}+\lambda\sum_cT_{abc}\Delta q_c+\dots$ with $T_{abc}=\partial\gamma_{ab}/\partial q_c$ at the reference. With $\int_0^1(1-\lambda)d\lambda=\frac12$ and $\int_0^1\lambda(1-\lambda)d\lambda=\frac12-\frac13=\frac16$,
\begin{equation}
E_2=\tfrac12\sum_{ab}\Delta q_a\Delta q_b\gamma_{ab},\qquad
E_3=\tfrac16\sum_{abc}T_{abc}\Delta q_a\Delta q_b\Delta q_c .
\end{equation}
For $a\ne b$ define $\Gamma_{ab}=(\partial\gamma_{ab}/\partial U_a)U_a^d$, which is not symmetric. The non-zero elements are $T_{aaa}=U_a^d$, $T_{aba}=\Gamma_{ab}$ and $T_{abb}=\Gamma_{ba}$, so
\begin{equation}
E_3=\tfrac16\sum_aU_a^d\Delta q_a^3+\tfrac16\sum_{a\ne b}\big(\Delta q_a^2\Delta q_b\Gamma_{ab}+\Delta q_a\Delta q_b^2\Gamma_{ba}\big).
\end{equation}
Swapping the dummy labels in the last term turns it into the one before, which doubles $\frac16$ to $\frac13$. To write the diagonal with the same prefactor one needs $\frac13\Gamma_{aa}=\frac16U_a^d$:
\begin{equation}
E_3=\tfrac13\sum_{ab}\Delta q_a^2\Delta q_b\Gamma_{ab},\qquad \Gamma_{aa}=\tfrac12U_a^d .
\label{E3}
\end{equation}
The on-site term is $\frac16U_a^d\Delta q_a^3$, as in \eqref{taylor}. The factor $\frac12$ in $\Gamma_{aa}$ is the $R\to0$ value of \eqref{eq}, so for like atoms $\Gamma_{ab}$ joins $\Gamma_{aa}$ continuously. At large separation $\Gamma_{ab}\to0$ and $\gamma_{ab}\to1/R$, leaving the quadratic and cubic terms of the free atoms and the Coulomb energies of point charges. The check evaluates \eqref{path} with the full nonlinear $\gamma(U+U^d\lambda\Delta q)$ and extracts the part cubic in the charges from small charges of either sign; it agrees with \eqref{E3} for two and for three centres.

\section{What the off-site term is not}

A true third derivative of an energy is symmetric in its three indices. Here $T_{aab}=\partial U_a/\partial q_b=0$ while $T_{aba}=\Gamma_{ab}$, so wherever $\Gamma_{ab}\neq0$ no function has $\gamma(\mathbf q)$ as its Hessian. To see the consequence, integrate $dV_a=\sum_b\gamma_{ab}(\mathbf q)\,dq_b$ for two atoms to second order in the charges. Either order of charging gives $U_a\Delta q_a+\frac12U_a^d\Delta q_a^2$ from the leg along $q_a$. The leg along $q_b$ gives $\gamma_{ab}\Delta q_b+\frac12\Gamma_{ba}\Delta q_b^2$ if $a$ is still neutral, and in addition $\Gamma_{ab}\Delta q_a\Delta q_b$ if $a$ was charged first. The potential depends on the path, and the straight path in \eqref{path} is a choice that defines the model. The contraction with three equal vectors keeps the symmetrised tensor, $(T_{aab}+T_{aba}+T_{baa})/3=\frac23\Gamma_{ab}$, and differentiating \eqref{E3} twice shows it:
\begin{align}
\partial_a\partial_b(E_2+E_3)&=\gamma_{ab}+\tfrac23(\Delta q_a\Gamma_{ab}+\Delta q_b\Gamma_{ba}),\quad a\ne b,\label{hess}\\
\partial_a^2(E_2+E_3)&=U_a+U_a^d\Delta q_a+\tfrac23\sum_{b\ne a}\Gamma_{ab}\Delta q_b .
\end{align}
A limit shows a further shortcoming. For two like atoms at $R=0$, $E_2=\frac12U(\Delta q_1+\Delta q_2)^2$ is that of one centre holding the summed charge. But every $\Gamma$ equals $U^d/2$, so $E_3=\frac16U^d(\Delta q_1^2+\Delta q_2^2)(\Delta q_1+\Delta q_2)$, which differs from $\frac16U^d(\Delta q_1+\Delta q_2)^3$ by $\frac13U^d\Delta q_1\Delta q_2(\Delta q_1+\Delta q_2)$. The on-site term is a Taylor coefficient of a free atom; the off-site term follows from the assumed dependence of $\gamma_{ab}$ on $U_a$ and $U_b$.

\section{An O--H pair with chosen charges}

Take $R=1.00$ \AA, $\Delta q_O=+1.2$, $\Delta q_H=-0.2$. The oxygen charge lies beyond the range in which the PBE reference atom has a bound $2p$ level ($\Delta q\lesssim0.79$), so this is an exercise in the model. Section 3 gives $\gamma_{OH}=10.0151$ eV, $\partial\gamma/\partial U_O=0.20703$ and $\partial\gamma/\partial U_H=0.32054$. In eV,
\begin{align*}
\Gamma_{OH}&=0.20703(-4.3028)=-0.8908,\\
\Gamma_{HO}&=0.32054(-5.1128)=-1.6389,\\
E_2&=\tfrac12(13.4803)(1.44)+\tfrac12(11.4188)(0.04)-10.0151(0.24)=7.5306 .
\end{align*}
The four parts of $E_3$ are $-4.3028(1.728)/6=-1.2392$, $-5.1128(-0.008)/6=0.0068$, $1.44(-0.2)(-0.8908)/3=0.0855$ and $0.04(1.2)(-1.6389)/3=-0.0262$. Their sum is $E_3=-1.1731$ eV ($-0.0431$ hartree), and the cubic part of the charging integral is $-1.1731$ eV. The path gap of Section 5 divided by $\Delta q_O\Delta q_H$, integrated with the full $\gamma$ at small finite charges, is $-0.8915$ eV, within $0.1\%$ of $\Gamma_{OH}$. With $1.2(-0.8908)-0.2(-1.6389)=-0.7412$ eV, the linearised $\gamma_{OH}(\mathbf q)$ is $10.0151-0.7412=9.2739$ eV, while the Hessian \eqref{hess} is $10.0151-0.4941=9.5210$ eV.

\section{The Hamiltonian shift}

Let $P_{\mu\nu}=\sum_if_ic_{\mu i}c_{\nu i}$ with real coefficients, $\mu$ on atom $a$ and $\nu$ on atom $b$. The population of atom $c$ is the sum of $P_{\mu\nu}S_{\mu\nu}$ over $\mu\in c$ and all $\nu$. As $P$ and $S$ are symmetric it may be written $q_c=\frac12\sum_{\mu\nu}P_{\mu\nu}S_{\mu\nu}(\delta_{ac}+\delta_{bc})$. With $V_c=\partial(E_2+E_3)/\partial\Delta q_c$ the chain rule gives
\begin{equation}
H_{\mu\nu}\equiv\frac{\partial E}{\partial P_{\mu\nu}}=H^0_{\mu\nu}+\tfrac12S_{\mu\nu}(V_a+V_b).
\end{equation}
Stationarity under the constraints $c_i^TSc_j=\delta_{ij}$, with symmetric multipliers $\Lambda$, reads $f_iHc_i=\sum_j\Lambda_{ij}Sc_j$. Multiplying by $c_j^T$ gives $\Lambda_{ij}=f_i\,c_j^THc_i$, and $\Lambda_{ij}=\Lambda_{ji}$ forces $c_j^THc_i=0$ when $f_i\ne f_j$. Orbitals of equal occupation can be rotated among themselves without changing $P$, which diagonalises the remainder: $Hc_i=\varepsilon_iSc_i$.

In $\frac13\sum_{bc}\Delta q_b^2\Delta q_c\Gamma_{bc}$ the charge $\Delta q_a$ occurs in the squared factor ($b=a$) and in the linear one ($c=a$):
\begin{equation}
V_a=\sum_c\gamma_{ac}\Delta q_c+\tfrac13\sum_c\big(2\Delta q_a\Delta q_c\Gamma_{ac}+\Delta q_c^2\Gamma_{ca}\big).
\label{V}
\end{equation}
Averaging $V_a$ and $V_b$ and taking out $\Delta q_c$,
\begin{align}
H_{\mu\nu}=H^0_{\mu\nu}+S_{\mu\nu}\sum_c\Delta q_c\Big[&\tfrac12(\gamma_{ac}+\gamma_{bc})+\tfrac13(\Delta q_a\Gamma_{ac}+\Delta q_b\Gamma_{bc})\nonumber\\
&+\tfrac16\Delta q_c(\Gamma_{ca}+\Gamma_{cb})\Big].
\end{align}
The term $c=a$ of \eqref{V} is $\frac13(2+1)\Gamma_{aa}\Delta q_a^2=\frac12U_a^d\Delta q_a^2$, so an isolated atom has $\varepsilon+U\Delta q+\frac12U^d\Delta q^2$, the derivative of \eqref{taylor}. For $U^d<0$ this part lowers the levels for either sign of $\Delta q$. For the pair above, the third-order parts in eV are
\begin{align*}
V_{3,O}&=-3.098+[2(-0.24)(-0.8908)+0.04(-1.6389)]/3=-2.977,\\
V_{3,H}&=-0.102+[2(-0.24)(-1.6389)+1.44(-0.8908)]/3=-0.268,
\end{align*}
beside second-order parts $14.173$ and $9.734$ eV.

The energy follows from the eigenvalues. First, $\sum f_i\varepsilon_i=\sum P_{\mu\nu}H_{\mu\nu}=\sum P_{\mu\nu}H^0_{\mu\nu}+\sum_aV_aq_a$. Second, $E_2$ and $E_3$ are homogeneous of degree two and three, so Euler's theorem gives $\sum_aV_a\Delta q_a=2E_2+3E_3$. Writing $q_a=q_a^0+\Delta q_a$,
\begin{equation}
E-E_{\rm rep}=\sum_if_i\varepsilon_i-\sum_aV_aq_a^0-E_2-2E_3 .
\label{dc}
\end{equation}

\section{A self-consistent test}

Three sites hold four orbitals and four electrons. Site A has the $U$, $U^d$ of O, levels $-10$ and $-9$ eV and $q^0=2$; sites B and C have those of H, level $-6.5$ eV and $q^0=1$. The geometry is $R_{AB}=1.0$ \AA, $R_{AC}=1.1$ \AA, angle $105^\circ$. The overlaps are $0.4$, $0.3$ (A1 with B, C), $0.3$, $-0.35$ (A2 with B, C) and $0.1$ (B with C), and the off-diagonal $H^0$ is the Wolfsberg--Helmholz form $KS_{\mu\nu}(\epsilon_\mu+\epsilon_\nu)/2$ with $K=1.75$. Levels and overlaps are round model values.

At second order $\Delta\mathbf q=(0.4882,-0.2573,-0.2308)$ and the HOMO is at $-8.5837$ eV. At third order $\Delta\mathbf q=(0.5484,-0.2870,-0.2614)$, the HOMO is at $-8.8504$ eV, and $V_3=(-0.5565,-0.1751,-0.1645)$ eV. The energy from the definition is $-40.9600+0.4913-0.0706=-40.5393$ eV, and \eqref{dc} gives $-37.2554-2.9339-0.4913+0.1412=-40.5394$ eV, the same within rounding. The check tests the shift in three ways, the first two with no use of $V$ on the other side: each $H_{\mu\nu}$ against a finite difference of $E$ in $P_{\mu\nu}$ at a random $P$; the self-consistent energy against direct minimisation over orbital rotations (both $-40.539278$ eV); and $dE/df_{\rm HOMO}=-8.8504$ eV, from differences of self-consistent total energies, against the eigenvalue.

The direction of the charge flow can be derived. Let $P_2$ minimise the second-order energy $E^{(2)}$ and $P_3$ minimise $E^{(2)}+E_3$ over the same set of density matrices. Adding $E^{(2)}(P_2)\le E^{(2)}(P_3)$ to $E^{(2)}(P_3)+E_3(P_3)\le E^{(2)}(P_2)+E_3(P_2)$ leaves $E_3(P_3)\le E_3(P_2)$, or to first order $\sum_aV_{3,a}\delta q_a\le0$. A common part of $V_3$ drops out, since $\sum_a\delta q_a=0$. What counts is that A lies below B and C, whose values nearly coincide, by about $0.31$ eV at the second-order charges and $0.39$ eV at the third-order ones, so $\delta q_A>0$; the computed gain is $0.5484-0.4882=0.060$ electron.

Finally, take the shift $\tilde V_a=\sum_c\gamma_{ac}(\mathbf q)\Delta q_c$ with the linearised kernel $\gamma_{ac}+\Delta q_a\Gamma_{ac}+\Delta q_c\Gamma_{ca}$. Its on-site part is $U^d\Delta q^2$, twice that of \eqref{V}. For two atoms its cross derivatives are $\gamma_{ab}+\Delta q_a\Gamma_{ab}+2\Delta q_b\Gamma_{ba}$ and $\gamma_{ab}+2\Delta q_a\Gamma_{ab}+\Delta q_b\Gamma_{ba}$, which differ unless $\Delta q_a\Gamma_{ab}=\Delta q_b\Gamma_{ba}$, so it is not a gradient. Iterated to self-consistency it gives $\Delta q_A=0.6621$ and an energy $0.032$ eV above the minimum.

\section*{Numbers as computed}
\begin{verbatim}
occupation step 0.05; basis 0.02*2.2^k, check basis 0.03*2.5^k (bohr^-2)
H: eps = -6.4926 eV, U = 11.4188 eV, tau = 2.5376 1/A
H: Ud from eps = -5.1128 eV (-0.1879 hartree), d3E/dn3 = -5.1129 eV
H: Ud/6 = -0.8521 eV; check basis U = 11.419, Ud = -5.110 eV
H: frozen orbitals d2E = 13.284 eV, d3E = 1.672 eV
H: valence rms radius 0.9618 A (dn=-0.15), 1.0730 A (dn=+0.15)
O: eps = -9.0376 eV, U = 13.4803 eV, tau = 2.9957 1/A
O: Ud from eps = -4.3028 eV (-0.1581 hartree), d3E/dn3 = -4.3028 eV
O: Ud/6 = -0.7171 eV; check basis U = 13.480, Ud = -4.305 eV
O: frozen orbitals d2E = 19.293 eV, d3E = 0.088 eV
O: valence rms radius 0.7529 A (dn=-0.15), 0.7968 A (dn=+0.15)
O charging E-E0-eps*dq (eV): dq, PBE, U dq^2/2, plus Ud dq^3/6, plus Ud dq^3/2
  -1.0  7.4010  6.7402  7.4573  8.8916
  -0.5  1.7707  1.6850  1.7747  1.9540
  +0.5  1.5897  1.6850  1.5954  1.4161
d gamma/dU_a at R=0, equal U, by quadrature = 0.500000
pair: R = 1.00 A, dq_O = +1.2, dq_H = -0.2, gamma_OH = 10.0151 eV
pair: dgamma/dU_O = 0.20703, dgamma/dU_H = 0.32054
pair: Gam_OO = -2.1514, Gam_HH = -2.5564 eV
pair: Gam_OH = -0.8908, Gam_HO = -1.6389 eV
pair: path gap/(dq_O dq_H) at small charge = -0.8915 eV
pair: E3 on-site O = -1.2392, on-site H = 0.0068 eV
pair: E3 OH term = 0.0855, HO term = -0.0262 eV
pair: E2 = 7.5306 eV, E3 = -1.1731 eV (-0.04311 hartree)
pair: cubic part of charging integral = -1.1731 eV
pair: V2_O = 14.1733, V2_H = 9.7344 eV
pair: V3_O = -2.9774, V3_H = -0.2676, Ud_O dq_O^2/2 = -3.0980 eV
pair: Hessian_OH = 9.5210 eV, linearised gamma_OH(q) = 9.2739 eV
model: R_AB = 1.0 A, R_AC = 1.1 A, angle = 105.0 deg, R_BC = 1.6672 A, K = 1.75
model: levels A1 A2 B C = [-10.   -9.   -6.5  -6.5] eV, reference populations [2. 1. 1.]
model: S A1B A1C A2B A2C BC = 0.4 0.3 0.3 -0.35 0.1
model: gamma AB AC BC = 10.0151 9.6578 7.5265 eV
model: Gam AB AC BA CA BC = -0.8908 -0.7876 -1.6389 -1.4584 -0.6484 eV
model: dq second order = 0.4882 -0.2573 -0.2308, HOMO = -8.5837 eV
model: dq third order  = 0.5484 -0.2870 -0.2614, HOMO = -8.8504 eV
model: dE/df_HOMO = -8.8504 eV
model: V2 = 1.9937 0.2477 0.1513 eV, V3 = -0.5565 -0.1751 -0.1645 eV
model: tr(P H0) = -40.9600, E2 = 0.4913, E3 = -0.0706 eV
model: E(SCC) = -40.539278 eV, E(direct minimum) = -40.539278 eV
model: sum f eps = -37.2554 eV, sum V q0 = 2.9339 eV
model: gamma(q) dq shift: dq = 0.6621 -0.3421 -0.3201, E above minimum = 0.032297 eV
\end{verbatim}
